Slater transition in KD₂PO₄: finding the model parameters from data

Six readings on a deuterated, hydrogen-bonded ferroelectric are to be explained by a model with two unknowns: the energy e of a lateral PO₄ group and the dipole moment μ of a polar one. Two dielectric readings fix both unknowns. The other four readings then test the model.

1. The data

The readings below are made for this exercise and rounded as data are. They stand for a KD₂PO₄ crystal. The errors are standard errors, include the rounding and are independent of each other.

Dielectric susceptibility along the polar axis c, above the transition:
  T₁ = 230 K: χ₁ = 393
  T₂ = 280 K: χ₂ = 61.0
  T₃ = 250 K: χ₃ = 127
  Relative error of each χ: 1 %
  Independent error of each of these temperatures: 0.05 K

Transition temperature: 220.0 ± 0.1 K
Latent heat per mole of PO₄ groups: 620 ± 20 J/mol

A saturated polarisation was also read below the transition: 0.058 ± 0.001 C/m². It serves as one more test.

Conventions: SI units; χ = (1/ε₀) ∂P/∂E at E → 0, with the background from electrons and other lattice modes already subtracted; E is the macroscopic field along c. The volume per PO₄ group is an assumed parameter, v = 0.1 nm³, taken as free of error until section 5. Values of μ that rest on it belong to the model.

2. The model

Each PO₄ group is joined to its neighbours by four O–D···O bonds. A bond links an upper oxygen of one group to a lower oxygen of another, and each bond is shared by two groups, so there are two bonds per group. The deuteron sits near one end of its bond. Call the bond "+" if the deuteron is near the upper oxygen and "−" if it is near the lower one.

The ice rule demands that two deuterons be near each group and two be far. Of the 2⁴ arrangements around a group, six remain:

• One polar state with all four bonds "+", energy 0, dipole moment +μ along c.
• One polar state with all four bonds "−", energy 0, dipole moment −μ.
• Four lateral states with two bonds "+" and two "−", energy e > 0, no dipole moment along c.

Let n₊, n₋ and n₀ be the fractions of groups in the first, the second and the four lateral states together. With the relative polarisation p = n₊ − n₋,

  n₊ = (1 − n₀ + p)/2,  n₋ = (1 − n₀ − p)/2.

A fraction q = n₊ + n₀/2 = (1 + p)/2 of the bonds is "+". This holds for the upper and for the lower bond ends separately, since every lateral state has one "+" at the top and one at the bottom.

Entropy. If the N groups could choose their states freely, the entropy per group would be k times

  s_free = −n₊ ln n₊ − n₋ ln n₋ − n₀ ln(n₀/4).

The four lateral states share n₀ equally because they have equal energy. But the two ends of a bond must agree. The cluster approximation takes the ends as otherwise uncorrelated. With

  h = −q ln q − (1 − q) ln(1 − q),

the 2N upper ends can be labelled in about exp(2Nh) ways, and so can the 2N lower ends. Of the exp(4Nh) joint labellings, exp(2Nh) agree on every bond. The fraction that agrees is exp(−2Nh), which lowers the entropy per group by 2kh.

Free energy. Write θ = e/k for the energy as a temperature, u = θ/T and x = exp(−u). The free energy per group, divided by kT, is

  g = u n₀ + n₊ ln n₊ + n₋ ln n₋ + n₀ ln(n₀/4) + 2h.

At fixed p it is convex in n₀. Setting ∂g/∂n₀ = 0 gives n₀ = 4x √(n₊n₋), or, squared,

  n₀²/(4x²) = (1 − n₀)² − p².

The root between 0 and 1 − |p| is

  n₀ = 2x(1 − p²) / [2x + √(1 − p² + 4x²p²)].

From here on, g(p, u) means the free energy with this n₀ put in.

3. The transition

Set x = 1/2. Then n₀ = (1 − p²)/2 = 2q(1 − q), n₊ = q² and n₋ = (1 − q)². The first four terms of g add up to 2q ln q + 2(1 − q) ln(1 − q) = −2h, which cancels the last term. So

  g(p, ln 2) = 0 for every p.

At other temperatures, use ∂g/∂u = n₀. (The shift of n₀ itself does not contribute, because g is stationary in n₀.) Integrating from u = ln 2 gives

  g(p, u) = ∫ n₀(p, u′) du′, from u′ = ln 2 to u′ = u.

The squared equation of section 2 shows that n₀ falls as |p| grows: a larger p² lowers its right side, and the left side rises with n₀ while the right side falls.

• For u < ln 2, the integral runs backwards and g is negative except at |p| = 1, where it is zero. The minimum is where n₀ is largest, at p = 0.
• For u > ln 2, the integral is positive except at |p| = 1, where n₀ = 0. The minimum is at full polarisation.

The transition is therefore at u = ln 2:

  kT_c = e/ln 2, or T_c = θ/ln 2.

On cooling through T_c, the equilibrium polarisation jumps from p = 0 to |p| = 1. In the unpolarised phase n₀ = 2x/(1 + 2x), which is 1/2 at T_c. The energy per group is then e/2, against 0 in the polarised phase. The latent heat is

  e/2 per PO₄ group, or L = N_A e/2 per mole of groups.

Dividing by T_c gives the entropy step (R/2) ln 2 per mole, with no free parameter.

4. The susceptibility and the inversion

A field E adds −μEp/(kT) to g. The condition for the minimum becomes

  ½ ln(n₊/n₋) − ln[(1 + p)/(1 − p)] = μE/(kT).

For small p the left side is p/(1 − n₀) − 2p. With 1 − n₀ = 1/(1 + 2x) this is (2x − 1)p. Since P = μp/v,

  χ = K/(T d),  d = 2 exp(−θ/T) − 1,  K = μ²/(v ε₀ k).

K is a temperature, and d > 0 means T > T_c. The two unknowns are now θ and K.

Dividing the equations for the first two readings removes K:

  χ₁T₁d₁ = χ₂T₂d₂.

This has one root θ. To see it, define

  s = ∂ ln χ/∂θ = (1 + d)/(T d) = (1 + 1/d)/T.

At fixed θ, d rises with T, so s falls with T and s₁ > s₂. Hence ln(χ₁/χ₂) rises steadily with θ. It starts from ln(T₂/T₁) at θ = 0 and diverges at θ = T₁ ln 2. The measured ratio χ₁/χ₂ = 6.44 is above T₂/T₁ = 1.22, so it is met once.

Solving numerically gives

  θ = 152.58 K,
  e = kθ = 13.15 meV.

Putting θ back into the first reading gives

  K = χ₁T₁d₁ = 2729 K,
  μ = √(v ε₀ k K) = 1.73 debye.

5. How the errors carry through

Reading errors. Let δ₁ and δ₂ be small relative errors of χ₁ and χ₂. Linearising ln χ gives

  δ₁ = δ ln K + s₁ δθ,
  δ₂ = δ ln K + s₂ δθ.

The solution is

  δθ = (δ₁ − δ₂)/(s₁ − s₂),
  δ ln K = (s₁δ₂ − s₂δ₁)/(s₁ − s₂).

Here s₁ = 0.148 per kelvin and s₂ = 0.0259 per kelvin. The reading near the transition is the more sensitive to θ. In δ ln K the error of the far reading has the larger weight, s₁ against s₂.

Temperature errors. From the formula for χ,

  b = −∂ ln χ/∂T = (1 + θs)/T.

An independent temperature error τ thus acts like a relative error bτ of χ. If ρ is the relative error of the susceptibility reading itself, the effective error is

  r_i = √(ρ² + b_i²τ²).

This gives r₁ = 1.12 % and r₂ = 1.00 %.

Standard errors. For independent errors,

  σ_θ = √(r₁² + r₂²)/(s₁ − s₂) = 0.12 K,
  σ_lnK = √(s₁²r₂² + s₂²r₁²)/(s₁ − s₂) = 1.2 %,
  cov(θ, ln K) = −(s₂r₁² + s₁r₂²)/(s₁ − s₂)².

The correlation coefficient is −0.80. It is negative: an estimate of θ that is too high comes with a K that tends to be too low.

Since μ is proportional to √K at fixed v, its relative error is half that of K. The inferred parameters are

  e = 13.15 ± 0.01 meV,
  μ = 1.731 ± 0.011 debye.

If v has a relative error δ ln v of its own, μ shifts by a further ½ δ ln v. The energy e does not depend on v.

A common thermometer offset. Suppose all true temperatures are higher than the recorded ones by the same small δT. The ratio χ₁/χ₂ is unchanged, so (s₁ − s₂)δθ = (b₁ − b₂)δT. The inferred transition temperature moves by

  δT_c = δT (b₁ − b₂)/[(s₁ − s₂) ln 2] = 1.0024 δT.

A transition temperature read on the same thermometer moves by δT. The difference between the two moves by 0.0024 δT, less than a hundredth of the offset. The comparison of T_c below is protected to this degree against a small common offset of the thermometer.

6. Testing the model on the other readings

Each prediction follows from θ and K. The deviation D is the prediction minus the reading, divided by the root of the sum of their squared standard errors.

Transition temperature, T_c = θ/ln 2:
  predicted 220.13 ± 0.18 K, read 220.0 ± 0.1 K, D = 0.65

Latent heat, L = N_A kθ/2:
  predicted 634.3 ± 0.5 J/mol, read 620 ± 20 J/mol, D = 0.72

Saturated polarisation, P_s = μ/v = √(ε₀kK/v):
  predicted 0.0578 ± 0.0004 C/m², read 0.058 ± 0.001 C/m², D = -0.23

Susceptibility at T₃, χ = K/(T₃d₃):
  predicted 126.4 ± 1.1, read 127, D = -0.35

The error of the last prediction needs the covariance. Inserting δθ and δ ln K into δ ln χ = δ ln K + s₃δθ gives

  δ ln χ(T₃) = [(s₃ − s₂)δ₁ + (s₁ − s₃)δ₂]/(s₁ − s₂).

The two weights are positive and add up to 1, as in an interpolation. The relative error is 0.83 %. Adding the errors of θ and K as if they were independent would give 1.4 %, which is too large because it drops the negative covariance. For D, the reading at T₃ carries its own effective error r₃, built like r₁ and r₂.

The entropy step gives a test without any fitted parameter. The model demands (R/2) ln 2 = 2.88 J/(mol K). The latent heat and transition temperature as read give 2.82 ± 0.091 J/(mol K), so D = 0.70. This test uses the same two readings as the first two lines above and is not independent of them.

All five deviations are smaller than 1 in magnitude. Within their errors, the readings are consistent with one pair (e, μ).

7. Why a straight line through 1/χ gives another T_c

Close to the transition, d ≈ (T − T_c) ln 2/T_c, so χ follows a Curie–Weiss law with the constant K/ln 2 = 3940 K. It is tempting to draw a straight line through 1/χ₁ and 1/χ₂ and to read T_c where it crosses zero:

  T₀ = T₁ − (1/χ₁)(T₂ − T₁)/(1/χ₂ − 1/χ₁) = 220.81 K.

In the model, however, 1/χ = T d/K, and

  d²(T d)/dT² = 2 exp(−θ/T) θ²/T³ > 0.

The curve is convex. Below T₁ the line through two of its points lies under it, so at T_c, where the curve is zero, the line is already negative. The line therefore crosses zero above T_c.

With these data the shift is T₀ − T_c = 0.68 K, more than three times the standard error of the inferred T_c. Taking T₀ ln 2 for θ would raise e by 0.041 meV. Repeating the two readings at the same temperatures reduces the statistical error but leaves this shift in place. Solving χ₁T₁d₁ = χ₂T₂d₂ removes it.